# Hydroxide consumed by dissolving a thin poly(hydroxystyrene) film under a developer puddle: a program that tests the result

```python
"""Hydroxide used by dissolving a poly(hydroxystyrene) film under a puddle.

Result under test: depleted fraction f = rho*h/(M*H*c0), about 0.2 percent.
rho, h: film density and thickness; M: molar mass of one repeat unit C8H8O;
H, c0: puddle depth and initial hydroxide concentration.
One phenol takes at most one hydroxide. f is a puddle average.
Also sized: incomplete ionization, surface depletion, CO2 uptake, evaporation.
SI units are used inside; transport and material inputs are rough values.
"""
import numpy as np
from scipy.constants import R as gas_constant, atm
from scipy.linalg import expm
from scipy.optimize import brentq

# Film, developer and wafer
molar_mass = (8 * 12.011 + 8 * 1.008 + 15.999) * 1e-3
density = 1160.0
film = 50e-9
depth = 1e-3
c0 = 260.0
wafer_area = np.pi * 0.150**2
phenol_density = density / molar_mass
phenol_area = phenol_density * film
hydroxide_area = c0 * depth
fraction = phenol_area / hydroxide_area
film_limit = hydroxide_area / phenol_density


def equilibrium_depletion(thickness, pka):
    """Depletion from the charge balance of the mixed puddle (mol/L)."""
    kw, ka = 1e-14, 10.0**(-pka)
    base = c0 / 1000
    phenol = phenol_density * thickness / depth / 1000

    def charge(oh, total):
        proton = kw / oh
        return base + proton - oh - total * ka / (ka + proton)

    start = brentq(charge, 1e-10, 1.0, args=(0.0,), xtol=1e-15)
    end = brentq(charge, 1e-10, 1.0, args=(phenol,), xtol=1e-15)
    return 1 - end / start


dep_simple = equilibrium_depletion(film, 10.0)
dep_chain = equilibrium_depletion(film, 11.5)
assert abs(dep_simple / fraction - 1) < 2e-3
assert 0.98 < dep_chain / fraction < 0.995
for pka, dep in ((10.0, dep_simple), (11.5, dep_chain)):
    kb = 1000 * 10.0**(pka - 14)
    assert abs(dep / fraction - 1 / (1 + kb / c0)) < 1e-4
dep_half = equilibrium_depletion(film_limit / 2, 10.0)
dep_double = equilibrium_depletion(2 * film_limit, 10.0)
assert abs(dep_half - 0.5) < 0.005
assert 0.99 < dep_double < 1.0  # the linear law would give 2

# Surface deficit during and after dissolution in still liquid
# One diffusivity serves all ions. With chains at 1e-10 m2/s and faster
# small ions, the hydroxide deficit is only about half the value found here.
rate = 100e-9
dissolve_time = film / rate
puddle_time = 60.0
flux = phenol_density * rate


def surface_deficit(time, diffusivity):
    """Half-space result for a constant flux that stops with the film."""
    rest = max(time - dissolve_time, 0.0)
    return 2 * flux / np.sqrt(np.pi * diffusivity) * (
        np.sqrt(time) - np.sqrt(rest))


def simulated_deficit(diffusivity, cells=300):
    """Finite volumes over the whole puddle, no flux through its top."""
    s = np.linspace(0, 1, cells + 1)
    faces = depth * np.sinh(6 * s) / np.sinh(6)
    width = np.diff(faces)
    centre = (faces[1:] + faces[:-1]) / 2
    link = diffusivity / np.diff(centre)
    matrix = np.zeros((cells, cells))
    for i, g in enumerate(link):
        matrix[i, i] -= g / width[i]
        matrix[i, i + 1] += g / width[i]
        matrix[i + 1, i + 1] -= g / width[i + 1]
        matrix[i + 1, i] += g / width[i + 1]
    driven = np.zeros((cells + 1, cells + 1))
    driven[:cells, :cells] = matrix
    driven[0, cells] = flux / width[0]
    first = expm(driven * dissolve_time)[:cells, cells]
    last = expm(matrix * (puddle_time - dissolve_time)) @ first
    wall = first[0] + flux / diffusivity * width[0] / 2
    return wall, last[0]


diffusivities = (1e-9, 1e-10)
local = []
for d in diffusivities:
    peak = surface_deficit(dissolve_time, d)
    late = surface_deficit(puddle_time, d)
    peak_num, late_num = simulated_deficit(d)
    # one percent covers the grid error
    assert abs(peak_num / peak - 1) < 0.01
    assert abs(late_num / late - 1) < 0.01
    short = 2 * phenol_area / np.sqrt(np.pi * d * dissolve_time)
    assert abs(peak_num / short - 1) < 0.01
    local.append((peak, late))

# Carbon dioxide: still air above a reacting liquid
temperature = 296.0
co2_part = 420e-6
air_gap = 0.01
d_gas, d_liquid = 1.6e-5, 1.9e-9
solubility = 0.8  # liquid over gas concentration
k_reaction = 8.0  # m3/(mol s)
co2_gas = co2_part * atm / (gas_constant * temperature)
k_liquid = np.sqrt(d_liquid * k_reaction * c0)
layer = np.sqrt(d_liquid / (k_reaction * c0))
co2_flux = co2_gas / (air_gap / d_gas + 1 / (solubility * k_liquid))
co2_flux_open = co2_gas * solubility * k_liquid


def column_flux(gap):
    """Steady uptake from a discretized gas and liquid column."""
    n_gas, n_liq = 20, 600
    width = np.r_[np.full(n_gas, gap / n_gas),
                  np.full(n_liq, 12 * layer / n_liq)]
    conduct = np.r_[np.full(n_gas, d_gas),
                    np.full(n_liq, solubility * d_liquid)]
    half = width / (2 * conduct)
    link = 1 / (half[1:] + half[:-1])
    sink = np.zeros(n_gas + n_liq)
    sink[n_gas:] = solubility * k_reaction * c0 * width[n_gas:]
    diagonal = sink.copy()
    diagonal[:-1] += link
    diagonal[1:] += link
    diagonal[0] += 1 / half[0]
    matrix = np.diag(diagonal) - np.diag(link, 1) - np.diag(link, -1)
    source = np.zeros(n_gas + n_liq)
    source[0] = co2_gas / half[0]
    level = np.linalg.solve(matrix, source)
    return (co2_gas - level[0]) / half[0]


assert abs(column_flux(air_gap) / co2_flux - 1) < 0.005
assert abs(column_flux(1e-7) / co2_flux_open - 1) < 0.005
co2_loss = 2 * co2_flux * puddle_time / hydroxide_area
co2_loss_open = 2 * co2_flux_open * puddle_time / hydroxide_area
top_deficit = 4 * co2_flux * np.sqrt(puddle_time / (np.pi * 1e-9)) / c0
assert co2_loss > fraction
assert top_deficit < 0.1  # uniform hydroxide is a fair approximation

# Evaporation through the same still air
vapour_pressure, humidity, d_vapour = 2800.0, 0.45, 2.5e-5
water_volume = 18.015e-3 / 998.0
vapour = vapour_pressure / (gas_constant * temperature)
evap_flux = d_vapour * vapour * (1 - humidity) / air_gap
x_surface = vapour_pressure / atm
stefan_flux = (d_vapour * atm / (gas_constant * temperature) / air_gap
               * np.log((1 - humidity * x_surface) / (1 - x_surface)))
assert abs(stefan_flux / evap_flux - 1) < 0.03
evap_depth = evap_flux * water_volume * puddle_time
evap_rise = depth / (depth - evap_depth) - 1
assert 0.3 < evap_rise / fraction < 3
assert 0.0015 < fraction < 0.0025


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("film thickness", film * 1e9, "nm")
show("film density (rough)", density / 1000, "g/cm3")
show("repeat unit molar mass", molar_mass * 1000, "g/mol")
show("puddle depth", depth * 1000, "mm")
show("developer concentration", c0 / 1000, "mol/L")
show("phenol concentration in film", phenol_density / 1000, "mol/L")
show("phenol per area", phenol_area, "mol/m2")
show("hydroxide per area", hydroxide_area, "mol/m2")
show("concentration ratio film/developer", phenol_density / c0)
show("thickness ratio film/puddle", film / depth)
show("DEPLETION by film", fraction * 100, "percent")
show("hydroxide left", c0 * (1 - fraction) / 1000, "mol/L")
show("300 mm wafer: puddle volume", wafer_area * depth * 1e6, "mL")
show("300 mm wafer: film mass", wafer_area * film * density * 1e6, "mg")
show("300 mm wafer: phenol", wafer_area * phenol_area * 1e3, "mmol")
show("300 mm wafer: hydroxide", wafer_area * hydroxide_area * 1e3, "mmol")
show("charge balance depletion, pKa 10", dep_simple * 100, "percent")
show("charge balance depletion, pKa 11.5", dep_chain * 100, "percent")
show("film thickness that uses up puddle", film_limit * 1e6, "um")
show("depletion at half that thickness", dep_half * 100, "percent")
show("depletion at twice that thickness", dep_double * 100, "percent")
show("dissolution rate (rough)", rate * 1e9, "nm/s")
show("dissolution time", dissolve_time, "s")
show("hydroxide flux into film", flux, "mol/(m2 s)")
for d, (peak, late) in zip(diffusivities, local):
    show("effective diffusivity (rough)", d, "m2/s")
    show("  peak surface depletion, one D for all ions", peak / c0 * 100, "percent")
    show("  surface depletion at 60 s, one D for all ions", late / c0 * 100, "percent")
    show("  diffusion time over puddle", depth**2 / d, "s")
show("temperature", temperature, "K")
show("puddle time", puddle_time, "s")
show("still air layer", air_gap * 1000, "mm")
show("CO2 in air (rough)", co2_part * 1e6, "ppm")
show("CO2 concentration in air", co2_gas, "mol/m3")
show("CO2 diffusivity in air (rough)", d_gas, "m2/s")
show("CO2 diffusivity in liquid (rough)", d_liquid, "m2/s")
show("CO2 solubility ratio (rough)", solubility)
show("CO2 reaction constant (rough)", k_reaction, "m3/(mol s)")
show("CO2 liquid transfer coefficient", k_liquid, "m/s")
show("CO2 reaction layer", layer * 1e6, "um")
show("CO2 flux", co2_flux, "mol/(m2 s)")
show("hydroxide loss to CO2", co2_loss * 100, "percent")
show("CO2 loss / film loss", co2_loss / fraction)
show("CO2 loss without gas resistance", co2_loss_open * 100, "percent")
show("top surface depletion by CO2", top_deficit * 100, "percent")
show("water vapour pressure (rough)", vapour_pressure, "Pa")
show("relative humidity", humidity * 100, "percent")
show("vapour diffusivity (rough)", d_vapour, "m2/s")
show("water depth evaporated", evap_depth * 1e6, "um")
show("concentration rise by evaporation", evap_rise * 100, "percent")
print("all tests passed")
```

Running it gives:

```
film thickness: 50 nm
film density (rough): 1.16 g/cm3
repeat unit molar mass: 120.2 g/mol
puddle depth: 1 mm
developer concentration: 0.26 mol/L
phenol concentration in film: 9.655 mol/L
phenol per area: 0.0004827 mol/m2
hydroxide per area: 0.26 mol/m2
concentration ratio film/developer: 37.13
thickness ratio film/puddle: 5e-05
DEPLETION by film: 0.1857 percent
hydroxide left: 0.2595 mol/L
300 mm wafer: puddle volume: 70.69 mL
300 mm wafer: film mass: 4.1 mg
300 mm wafer: phenol: 0.03412 mmol
300 mm wafer: hydroxide: 18.38 mmol
charge balance depletion, pKa 10: 0.1856 percent
charge balance depletion, pKa 11.5: 0.1834 percent
film thickness that uses up puddle: 26.93 um
depletion at half that thickness: 49.96 percent
depletion at twice that thickness: 99.96 percent
dissolution rate (rough): 100 nm/s
dissolution time: 0.5 s
hydroxide flux into film: 0.0009655 mol/(m2 s)
effective diffusivity (rough): 1e-09 m2/s
  peak surface depletion, one D for all ions: 9.369 percent
  surface depletion at 60 s, one D for all ions: 0.4285 percent
  diffusion time over puddle: 1000 s
effective diffusivity (rough): 1e-10 m2/s
  peak surface depletion, one D for all ions: 29.63 percent
  surface depletion at 60 s, one D for all ions: 1.355 percent
  diffusion time over puddle: 1e+04 s
temperature: 296 K
puddle time: 60 s
still air layer: 10 mm
CO2 in air (rough): 420 ppm
CO2 concentration in air: 0.01729 mol/m3
CO2 diffusivity in air (rough): 1.6e-05 m2/s
CO2 diffusivity in liquid (rough): 1.9e-09 m2/s
CO2 solubility ratio (rough): 0.8
CO2 reaction constant (rough): 8 m3/(mol s)
CO2 liquid transfer coefficient: 0.001988 m/s
CO2 reaction layer: 0.9558 um
CO2 flux: 1.379e-05 mol/(m2 s)
hydroxide loss to CO2: 0.6365 percent
CO2 loss / film loss: 3.428
CO2 loss without gas resistance: 1.269 percent
top surface depletion by CO2: 2.932 percent
water vapour pressure (rough): 2800 Pa
relative humidity: 45 percent
vapour diffusivity (rough): 2.5e-05 m2/s
water depth evaporated: 1.694 um
concentration rise by evaporation: 0.1697 percent
all tests passed
```
